**Fano dip of a tight-binding chain with a side-coupled site**

For a chain with hopping $-t$ and a side site of energy $e_d$ coupled by $V$ to chain site 0, the transmission is $T=\varepsilon^2/(1+\varepsilon^2)$ with $\varepsilon=(E-e_d)/\gamma(E)$, $\gamma=V^2/v$ and $v=\sqrt{4t^2-E^2}$. This is a Fano profile with $q=0$ and an exact zero at $E=e_d$ when $e_d$ lies inside the band. The program solves the full site equations without eliminating the side site and asserts that they agree with this formula at 81 energies across the band, and that the transmitted amplitude vanishes at $e_d$. It also asserts that an energy $W$ on chain site 0 keeps the zero but gives $q=-W/v$. Fits with a constant width are asserted to give the small value $q\approx-d\gamma/dE$ at $e_d$; the output shows $-0.0118$ for the main example and zero at the band centre. A wave packet propagated on a finite chain is transmitted with probability 0.1714, which is asserted to match the average of $T$ over its wave numbers within $10^{-4}$. The width of the dip and the decay rate of the side site are asserted to agree with $2V^2/v$ within 1% and 3%.

## Numerical verification

```python
# Result under test: a tight-binding chain (site energy 0, hopping -t) with one
# side site (energy e_d, coupling V to chain site 0) transmits
#     T(E) = eps^2 / (1 + eps^2),   eps = (E - e_d) / gamma(E),
#     gamma(E) = V^2 / v(E),        v(E) = sqrt(4 t^2 - E^2),
# a Fano profile with q = 0 and an exact zero at E = e_d.
# An extra energy W on chain site 0 gives q = -W / v instead.
# All energies are in hartree, times in atomic units, lengths in sites.
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, curve_fit

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
t, e_d, V, W = 0.05, 0.06, 0.01, 0.08


def velocity(E):
    return np.sqrt(4 * t**2 - E**2)


def scatter(E, site=e_d, coupling=V, onsite=0.0, m=3):
    """Solve all site equations for chain sites -m..m, side site, r and tau."""
    k = np.arccos(-E / (2 * t))
    n = 2 * m + 1
    side, refl, trans = n, n + 1, n + 2
    A = np.zeros((n + 3, n + 3), complex)
    b = np.zeros(n + 3, complex)
    outer, inner = np.exp(1j * k * (m + 1)), np.exp(1j * k * m)
    for i in range(n):
        A[i, i] = E
        if i > 0:
            A[i, i - 1] = t
        if i < n - 1:
            A[i, i + 1] = t
    A[0, refl] = t * outer
    b[0] = -t * np.conj(outer)
    A[n - 1, trans] = t * outer
    A[m, m] -= onsite
    A[m, side] = -coupling
    A[side, side] = E - site
    A[side, m] = -coupling
    A[refl, 0], A[refl, refl], b[refl] = 1, -inner, np.conj(inner)
    A[trans, n - 1], A[trans, trans] = 1, -inner
    x = np.linalg.solve(A, b)
    return x[trans], x[refl], x[side], x[m]


def T_numeric(E, **options):
    return abs(scatter(E, **options)[0])**2


v0 = velocity(e_d)
gamma0 = V**2 / v0
Gamma = 2 * gamma0
print(f"hopping t = {t:.3f} hartree")
print(f"side-site energy e_d = {e_d:.3f} hartree")
print(f"coupling V = {V:.3f} hartree")
print(f"wave number at e_d = {np.arccos(-e_d / (2 * t)):.4f} rad per site")
print(f"velocity v at e_d = {v0:.4f} sites per a.u. of time")
print(f"half-width gamma at e_d = {gamma0:.6f} hartree")
print(f"full width Gamma = {Gamma:.6f} hartree = {Gamma * HARTREE_EV:.4f} eV")

# Transmission formula and flux conservation across the band
for E in np.linspace(-0.098, 0.098, 81):
    tau, r, _, _ = scatter(E)
    eps = (E - e_d) * velocity(E) / V**2
    assert abs(abs(tau)**2 - eps**2 / (1 + eps**2)) < 1e-10
    assert abs(abs(tau)**2 + abs(r)**2 - 1) < 1e-10

# Exact zero, node on the chain and finite amplitude on the side site
tau, r, d, psi0 = scatter(e_d)
assert abs(tau) < 1e-12 and abs(psi0) < 1e-12 and abs(r + 1) < 1e-12
assert abs(d + 1j * v0 / V) < 1e-10
print("at E = e_d, solved site equations:")
print(f"  |tau| below 1e-12: {abs(tau) < 1e-12}")
print(f"  |psi_0| below 1e-12: {abs(psi0) < 1e-12}")
print(f"  Re r = {r.real:.6f}")
print(f"  |d| on side site = {abs(d):.4f} (incident amplitude 1)")

print("(E - e_d)/gamma(e_d), local eps, T from site equations:")
for s in (-3, -1, 0, 1, 3):
    E = e_d + s * gamma0
    eps = (E - e_d) * velocity(E) / V**2
    print(f"  {s:+d}  {eps:+.4f}  {T_numeric(E):.4f}")

# Width of the dip at half transmission
low = brentq(lambda E: T_numeric(E) - 0.5, e_d - 3 * gamma0, e_d)
high = brentq(lambda E: T_numeric(E) - 0.5, e_d, e_d + 3 * gamma0)
assert abs((high - low) / Gamma - 1) < 0.01
print(f"lower half-transmission energy = {low:.6f} hartree")
print(f"upper half-transmission energy = {high:.6f} hartree")
print(f"dip width from these = {high - low:.6f} hartree")

# Contrast: energy W on chain site 0 keeps the zero but makes q nonzero
for E in np.linspace(-0.098, 0.098, 81):
    q = -W / velocity(E)
    half_width = V**2 / velocity(E) / (1 + q**2)
    eps = (E - e_d) / half_width - q
    fano = (eps + q)**2 / (eps**2 + 1) / (1 + q**2)
    assert abs(T_numeric(E, onsite=W) - fano) < 1e-10
E_full = e_d - V**2 / W
assert T_numeric(e_d, onsite=W) < 1e-20
assert abs(T_numeric(E_full, onsite=W) - 1) < 1e-10
print(f"contrast case W = {W:.3f} hartree")
print(f"  q at e_d = {-W / v0:.4f}")
print(f"  energy of full transmission = {E_full:.6f} hartree")
print(f"  T at e_d - gamma = {T_numeric(e_d - gamma0, onsite=W):.4f}")
print(f"  T at e_d + gamma = {T_numeric(e_d + gamma0, onsite=W):.4f}")


# Fano fit with constant width; energies scaled by the half-width
def constant_width_fano(x, scale, q, centre, width):
    eps = (x - centre) / width
    return scale * (eps + q)**2 / (eps**2 + 1)


def fitted_q(site, coupling):
    g = coupling**2 / velocity(site)
    x = np.linspace(-3, 3, 121)
    y = [T_numeric(site + s * g, site=site, coupling=coupling) for s in x]
    best, _ = curve_fit(constant_width_fano, x, y, p0=(1, 0, 0, 1),
                        ftol=1e-13, xtol=1e-13, gtol=1e-13)
    return best[1]


print("constant-width fits: e_d, V (hartree), fitted q, -dgamma/dE:")
for site, coupling in ((e_d, V), (e_d, V / 2), (0.0, V)):
    q_fit = fitted_q(site, coupling)
    q_slope = -coupling**2 * site / velocity(site)**3
    # neglected higher derivatives of gamma: a few per cent of q at most
    assert abs(q_fit - q_slope) < 0.05 * abs(q_slope) + 1e-6
    print(f"  {site:.3f}  {coupling:.4f}  {q_fit + 0.0:.5f}  {q_slope + 0.0:.5f}")

# Independent road: time evolution on a long finite chain
half = 800
N = 2 * half + 1
H = np.zeros((N + 1, N + 1))
i = np.arange(N - 1)
H[i, i + 1] = H[i + 1, i] = -t
H[N, N] = e_d
H[N, half] = H[half, N] = V
energies, states = np.linalg.eigh(H)

sites = np.arange(N) - half
start, sigma = -400, 60.0
k0 = np.arccos(-e_d / (2 * t))
packet = np.exp(-(sites - start)**2 / (4 * sigma**2) + 1j * k0 * sites)
packet /= np.linalg.norm(packet)
duration = 2 * abs(start) / v0
coefficients = states[:N].T @ packet
final = states @ (np.exp(-1j * energies * duration) * coefficients)
passed = np.sum(abs(final[half + 1:N])**2)

grid = 8192
weights = abs(np.fft.fft(packet, grid))**2
weights /= weights.sum()
k = 2 * np.pi * np.arange(grid) / grid
xv = (-2 * t * np.cos(k) - e_d) * 2 * t * np.sin(k)
predicted = np.sum(weights * xv**2 / (xv**2 + V**4))
# the side site is not quite empty yet, which lowers passed by about 5e-5
assert abs(passed - predicted) < 1e-4
print(f"wave packet: width sigma = {sigma:.0f} sites, start at site {start}")
print(f"  propagation time = {duration:.0f} a.u. of time")
print(f"  transmitted probability, propagated = {passed:.5f}")
print(f"  transmitted probability, average of T = {predicted:.5f}")

# Decay of an electron placed on the side site
times = np.linspace(100, 900, 161)
amplitude = np.exp(-1j * np.outer(times, energies)) @ states[N]**2
rate = -np.polyfit(times, np.log(abs(amplitude)**2), 1)[0]
# weakly occupied bound states outside the band add a small ripple
assert abs(rate / Gamma - 1) < 0.03
print(f"decay rate of side site, propagated = {rate:.6f} per a.u. of time")
print(f"lifetime 1/Gamma = {1 / Gamma:.1f} a.u. of time")

print("verified")
```

Output:

```
hopping t = 0.050 hartree
side-site energy e_d = 0.060 hartree
coupling V = 0.010 hartree
wave number at e_d = 2.2143 rad per site
velocity v at e_d = 0.0800 sites per a.u. of time
half-width gamma at e_d = 0.001250 hartree
full width Gamma = 0.002500 hartree = 0.0680 eV
at E = e_d, solved site equations:
  |tau| below 1e-12: True
  |psi_0| below 1e-12: True
  Re r = -1.000000
  |d| on side site = 8.0000 (incident amplitude 1)
(E - e_d)/gamma(e_d), local eps, T from site equations:
  -3  -3.1005  0.9058
  -1  -1.0115  0.5057
  +0  +0.0000  0.0000
  +1  +0.9881  0.4940
  +3  +2.8892  0.8930
lower half-transmission energy = 0.058764 hartree
upper half-transmission energy = 0.061265 hartree
dip width from these = 0.002501 hartree
contrast case W = 0.080 hartree
  q at e_d = -1.0000
  energy of full transmission = 0.058750 hartree
  T at e_d - gamma = 1.0000
  T at e_d + gamma = 0.1962
constant-width fits: e_d, V (hartree), fitted q, -dgamma/dE:
  0.060  0.0100  -0.01178  -0.01172
  0.060  0.0050  -0.00293  -0.00293
  0.000  0.0100  0.00000  0.00000
wave packet: width sigma = 60 sites, start at site -400
  propagation time = 10000 a.u. of time
  transmitted probability, propagated = 0.17137
  transmitted probability, average of T = 0.17142
decay rate of side site, propagated = 0.002502 per a.u. of time
lifetime 1/Gamma = 400.0 a.u. of time
verified
```
